# Zero-phonon lines: T⁷ width and T⁴ shift from Debye phonons: a program that tests the result

```python
"""
Zero-phonon line of a defect coupled to three-dimensional Debye phonons.
Result under test: for an excited-state term V = D*eps + K*eps^2/2,
  * D alone gives no width, only a loss of weight and a fixed shift of the line;
  * K gives a full width   Gamma = K^2 (kT/hbar)^7 (16 pi^6/21)/(8 pi^3 rho^2 vs^10)
    and a line shift       dE = pi^2 hbar K (kT/hbar)^4/(60 rho vs^5)   at low T,
    both to lowest order in K.
Symbols: eps = axial strain at the defect = sum f_q (b_q + b_q^+),
G(w) = sum f_q^2 delta(w - w_q) = hbar w^3/(4 pi^2 rho vs^5) up to the cutoff,
rho = density, vs = effective speed, vs^-5 = vL^-5/5 + 2 vT^-5/15,
C(t) = <exp(i Hg t/hbar) exp(-i He t/hbar)>, |C| ~ exp(-Gamma t/2).
Model tests use hbar = k = 1 and cutoff frequency 1; the example uses SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

pi = np.pi


def gaussian_correlation(w, f, K, D, T, t):
    """Exact ln|C(t)| and the complex sign of C(t)^-2 (the latter for D = 0)."""
    n = len(w)
    r = np.sqrt(w)
    col = r[:, None]
    nu2, V = np.linalg.eigh(np.diag(w**2) + 2*K*np.outer(r*f, r*f))
    assert nu2.min() > 0, "excited-state lattice must be stable"
    nu = np.sqrt(nu2)
    cosine = (V*np.cos(nu*t)) @ V.T
    sine_over = (V*(np.sin(nu*t)/nu)) @ V.T
    sine_times = (V*(np.sin(nu*t)*nu)) @ V.T
    forward = np.block([[col*cosine/r, col*sine_over*r],
                        [-sine_times/(col*r), cosine*r/col]])
    c, s = np.diag(np.cos(w*t)), np.diag(np.sin(w*t))
    S = np.block([[c, -s], [s, c]]) @ forward
    coth = 1/np.tanh(w/(2*T)) if T > 0 else np.ones(n)
    zero, one = np.zeros((n, n)), np.eye(2*n)
    cJ = np.block([[zero, -1j*np.diag(coth)], [1j*np.diag(coth), zero]])
    Q = one + 0.5*(one + cJ) @ (S - one)
    sign, logdet = np.linalg.slogdet(Q)
    log_c = -0.5*logdet
    if D != 0:
        A = np.diag(w) + 2*K*np.outer(f, f)
        x0 = -np.sqrt(2)*D*np.linalg.solve(A, f)
        eta = (forward.T - one) @ np.concatenate([np.zeros(n), x0])
        omega = np.block([[zero, np.eye(n)], [-np.eye(n), zero]])
        X = -1j*np.linalg.solve(Q, 0.5*(cJ - one) @ omega)
        log_c -= 0.5*(eta @ X @ eta).real
    return log_c, sign


# --- one mode: Gaussian formula against explicit matrices in Fock space
def fock_correlation(K, D, T, t, size=90):
    b = np.diag(np.sqrt(np.arange(1, size)), 1)
    strain = b + b.T
    e = np.arange(size) + 0.5
    p = np.exp(-e/T)
    p /= p.sum()
    He = np.diag(e) + D*strain + 0.5*K*strain @ strain
    return np.sum(p*np.exp(1j*e*t)*np.diag(expm(-1j*He*t)))


w1, f1, T1, t1 = np.array([1.0]), np.array([1.0]), 0.6, 2.3
log_c, sign = gaussian_correlation(w1, f1, 0.3, 0.0, T1, t1)
assert abs(fock_correlation(0.3, 0, T1, t1)**2 - np.exp(2*log_c)/sign) < 1e-7
log_c, _ = gaussian_correlation(w1, f1, 0.3, 0.4, T1, t1)
assert abs(abs(fock_correlation(0.3, 0.4, T1, t1)) - np.exp(log_c)) < 1e-7
linear_formula = np.exp(-0.4**2/np.tanh(1/(2*T1))*(1 - np.cos(t1)))
assert abs(abs(fock_correlation(0, 0.4, T1, t1)) - linear_formula) < 1e-7

# --- linear coupling, spectral density w^power: long-time loss of ln|C|
grid = (np.arange(200000) + 0.5)/200000
T_lin = 0.1


def linear_loss(power, t):
    y = grid**(power - 2)/np.tanh(grid/(2*T_lin))*(1 - np.cos(grid*t))
    return y.mean()


growth = {p: linear_loss(p, 400) - linear_loss(p, 200) for p in (1, 2, 3)}
plateau = np.mean(grid/np.tanh(grid/(2*T_lin)))
assert abs(growth[3]) < 0.01 and abs(linear_loss(3, 400) - plateau) < 0.005
assert abs(growth[2] - 2*T_lin*np.log(2)) < 0.01
assert abs(growth[1]/200 - pi*T_lin) < 1e-3

# --- strain spectral density: sum over wavevectors of a periodic box
# box side 2 pi, hbar = rho = 1, vT = 1, vL = 5/3, all modes below w = 50
a = np.arange(-50, 51)
qx, qy, qz = np.meshgrid(a, a, a, indexing="ij")
q2 = (qx**2 + qy**2 + qz**2).ravel().astype(float)
qz2 = (qz**2).ravel().astype(float)
keep = (q2 > 0) & (q2 <= 2500)
q2, qz2 = q2[keep], qz2[keep]
cos2, q = qz2/q2, np.sqrt(q2)
slow = np.sum(qz2*(1 - cos2)/(2*q))
fast = np.sum((qz2*cos2/(2*q*5/3))[q*5/3 <= 50])
box_sum = (slow + fast)/(2*pi)**3
box_formula = 50**4/(16*pi**2)*((3/5)**5/5 + 2/15)
assert abs(box_sum/box_formula - 1) < 0.01

# --- quadratic coupling: exact 150-mode bath against the low-T laws
modes = 150
w = (np.arange(modes) + 0.5)/modes
f = np.sqrt(w**3/modes)
K_test = -0.15
chi_test = 2*np.sum(f**2/w)
K_screened = K_test/(1 + K_test*chi_test)
ta, tb = 200.0, 500.0
cold = {t: gaussian_correlation(w, f, K_test, 0, 0, t) for t in (ta, tb)}


def bath_rates(T):
    loss, phase = [], []
    for t in (ta, tb):
        log_c, sign = gaussian_correlation(w, f, K_test, 0, T, t)
        loss.append(cold[t][0] - log_c)
        phase.append(0.5*np.angle(sign*np.conj(cold[t][1])))
    return 2*(loss[1] - loss[0])/(tb - ta), (phase[1] - phase[0])/(tb - ta)


T_a, T_b = 0.025, 0.035
(width_a, shift_a), (width_b, shift_b) = bath_rates(T_a), bath_rates(T_b)
width_power = np.log(width_b/width_a)/np.log(T_b/T_a)
shift_power = np.log(shift_b/shift_a)/np.log(T_b/T_a)
width_law = 2*pi*T_a**7*16*pi**6/21
shift_law = T_a**4*pi**4/15
width_ratio = width_a/(width_law*K_screened**2)
width_ratio_bare = width_a/(width_law*K_test**2)
shift_ratio = shift_a/(shift_law*K_screened)
assert abs(width_power - 7) < 0.15 and abs(shift_power - 4) < 0.05
# remaining differences come from the finite ratio of T to the cutoff
assert abs(width_ratio - 1) < 0.05 and abs(shift_ratio - 1) < 0.02
assert width_ratio_bare > 1.15

# --- linear coupling added to quadratic coupling: no further decay rate
hot = 0.5
both = [gaussian_correlation(w, f, K_test, 1.0, hot, t)[0] for t in (ta, tb)]
only = [gaussian_correlation(w, f, K_test, 0.0, hot, t)[0] for t in (ta, tb)]
rate_only = (only[0] - only[1])/(tb - ta)
rate_both = (both[0] - both[1])/(tb - ta)
assert rate_only > 0 and abs(rate_both/rate_only - 1) < 0.03

# --- worked example: defect in silicon, rough elastic data, round couplings
hbar, kB, eV, h = const.hbar, const.k, const.e, const.h
rho, vL, vT, theta = 2330.0, 9000.0, 5400.0, 500.0
D, K, lifetime = 2*eV, -10*eV, 10e-9
edge_TA, v_slow, gruneisen, gap = 0.018*eV, 4700.0, 0.5, 0.020*eV


def inverse_v5(transverse):
    return 1/(5*vL**5) + 2/(15*transverse**5)


iv5 = inverse_v5(vT)
wD, w_edge = kB*theta/hbar, edge_TA/hbar


def G(omega, bent=False):
    inv = iv5
    if bent:  # transverse branch w = w_edge sin(vT q/w_edge)
        u = omega/w_edge
        inv = 1/(5*vL**5) + 2/(15*vT**5)*np.arcsin(u)**4/(u**4*np.sqrt(1-u*u))
    return hbar*omega**3*inv/(4*pi**2*rho)


def thermal_integral(function, T, bent=False):
    scale = kB*T/hbar
    top = min((0.95*w_edge if bent else wD)/scale, 80)
    return scale*quad(lambda x: function(x, x*scale), 0, top,
                      limit=200, epsabs=0, epsrel=1e-9)[0]


def width(T, bent=False):
    value = thermal_integral(
        lambda x, o: G(o, bent)**2/(4*np.sinh(x/2)**2), T, bent)
    return 2*pi*K**2/hbar**2*value


def shift(T, bent=False):
    return K*thermal_integral(lambda x, o: G(o, bent)/np.expm1(x), T, bent)


def huang_rhys(T):
    return D**2/hbar**2*thermal_integral(
        lambda x, o: G(o)/o**2/np.tanh(x/2), T)


s5 = kB*5/hbar
closed_width = K**2*iv5**2*s5**7*16*pi**6/21/(8*pi**3*rho**2)
closed_shift = pi**2*hbar*K*s5**4*iv5/(60*rho)
assert abs(width(5)/closed_width - 1) < 1e-6
assert abs(shift(5)/closed_shift - 1) < 1e-6
hot_width_power = np.log(width(20*theta)/width(10*theta))/np.log(2)
hot_shift_power = np.log(shift(20*theta)/shift(10*theta))/np.log(2)
assert abs(hot_width_power - 2) < 0.01 and abs(hot_shift_power - 1) < 0.05

chi = wD**3*iv5/(6*pi**2*rho)
chi_quad = 2*quad(lambda y: G(y*wD)/(hbar*y), 0, 1, epsabs=0)[0]
assert abs(chi/chi_quad - 1) < 1e-6
screen = 1/(1 + K*chi)
S0 = D**2*iv5*wD**2/(8*pi**2*rho*hbar)
assert abs(huang_rhys(10)/S0 - 1) < 0.05
T_equal = brentq(lambda T: width(T)*lifetime - 1, 5, 200)


def expansion_shift(T):
    energy = pi**2*(kB*T)**4/(30*hbar**3)*(1/vL**3 + 2/vT**3)
    bulk = rho*(vL**2 - 4*vT**2/3)
    return D*gruneisen*energy/(3*bulk)


def neighbour_width(T):
    coupling2 = -K*gap/2
    return 2*pi*coupling2*G(gap/hbar)/hbar**2/np.expm1(gap/(kB*T))


def kHz(angular):
    return angular/(2*pi)/1e3


print("MODEL TESTS (hbar = k = 1, cutoff frequency 1)")
print(f"linear, G~w^3: change of -ln|C|, t=200 to 400: {growth[3]:.4f}")
print(f"linear, G~w^2: same change: {growth[2]:.4f}")
print(f"linear, G~w  : same change: {growth[1]:.2f}")
print(f"temperature of these three tests: {T_lin}")
print(f"box sum / formula for strain spectrum: {box_sum/box_formula:.4f}")
print(f"exact bath: modes {modes}, K {K_test}, K*chi {K_test*chi_test:.4f}")
print(f"exact bath: temperatures {T_a} and {T_b}")
print(f"exact bath: power of T in width: {width_power:.3f}")
print(f"exact bath: power of T in shift: {shift_power:.3f}")
print(f"width / law with screened K: {width_ratio:.3f}")
print(f"width / law with bare K: {width_ratio_bare:.3f}")
print(f"shift / law with screened K: {shift_ratio:.3f}")
print(f"decay rate with D=1 / with D=0, at T=0.5: {rate_both/rate_only:.4f}")
print(f"lowest order in K, powers far above Debye T: width {hot_width_power:.3f}, "
      f"shift {hot_shift_power:.3f}")
print("EXAMPLE: defect in silicon, rough elastic data")
print(f"density {rho:.0f} kg/m3, vL {vL/1e3:.1f} km/s, vT {vT/1e3:.1f} km/s")
print(f"Debye temperature (acoustic modes only) {theta:.0f} K, lifetime {lifetime*1e9:.0f} ns")
print(f"D = {D/eV:.0f} eV, K = {K/eV:.0f} eV")
print(f"effective speed vs: {iv5**-0.2/1e3:.3f} km/s")
print(f"transverse share of strain spectrum: {2/(15*vT**5)/iv5:.3f}")
for T in (5, 10, 20, 40):
    print(f"T={T:2d} K: width {kHz(width(T)):.4g} kHz, "
          f"shift {shift(T)/h/1e3:.4g} kHz")
print(f"10 K in energy: width {hbar*width(10)/eV*1e9:.3g} neV, "
      f"shift {shift(10)/eV*1e9:.3g} neV")
print(f"lifetime width: {kHz(1/lifetime):.0f} kHz")
print(f"phonon width equals lifetime width (Debye model): {T_equal:.1f} K")
for T in (10, 40):
    S = huang_rhys(T)
    print(f"T={T} K: S(T) = {S:.4f}, line weight without K, exp(-S) = {np.exp(-S):.4f}")
print("NEGLECTED EFFECTS")
print(f"K*chi {K*chi:.3f}: Debye-model screening multiplies width by {screen**2:.3f}, "
      f"shift by {screen:.3f}")
print(f"transverse zone-edge energy used: {edge_TA/eV*1e3:.0f} meV")
for T in (5, 10):
    print(f"T={T} K, bent branch: width x {width(T, True)/width(T):.3f}, "
          f"shift x {shift(T, True)/shift(T):.3f}")
ratio_slow = inverse_v5(v_slow)/iv5
print(f"shear speed {v_slow/1e3:.1f} km/s: width x {ratio_slow**2:.2f}, "
      f"shift x {ratio_slow:.2f}")
print(f"thermal expansion, Grueneisen {gruneisen}: size of shift at 10 K (about twice the silicon value) "
      f"{abs(expansion_shift(10))/h/1e3:.4g} kHz")
print(f"neighbour level {gap/eV*1e3:.0f} meV above, mixing "
      f"{np.sqrt(-K*gap/2)/eV:.3f} eV")
for T in (10, 20):
    print(f"T={T} K: width from jumps to it (Debye spectrum, maybe ten times too large) {kHz(neighbour_width(T)):.3g} kHz")
print("done: every assertion held")
```

Output:

```
MODEL TESTS (hbar = k = 1, cutoff frequency 1)
linear, G~w^3: change of -ln|C|, t=200 to 400: -0.0022
linear, G~w^2: same change: 0.1364
linear, G~w  : same change: 62.83
temperature of these three tests: 0.1
box sum / formula for strain spectrum: 0.9998
exact bath: modes 150, K -0.15, K*chi -0.1000
exact bath: temperatures 0.025 and 0.035
exact bath: power of T in width: 7.055
exact bath: power of T in shift: 4.010
width / law with screened K: 1.022
width / law with bare K: 1.262
shift / law with screened K: 1.004
decay rate with D=1 / with D=0, at T=0.5: 0.9972
lowest order in K, powers far above Debye T: width 2.001, shift 1.027
EXAMPLE: defect in silicon, rough elastic data
density 2330 kg/m3, vL 9.0 km/s, vT 5.4 km/s
Debye temperature (acoustic modes only) 500 K, lifetime 10 ns
D = 2 eV, K = -10 eV
effective speed vs: 7.904 km/s
transverse share of strain spectrum: 0.896
T= 5 K: width 0.01203 kHz, shift -107.2 kHz
T=10 K: width 1.54 kHz, shift -1715 kHz
T=20 K: width 197.2 kHz, shift -2.744e+04 kHz
T=40 K: width 2.438e+04 kHz, shift -4.384e+05 kHz
10 K in energy: width 0.00637 neV, shift -7.09 neV
lifetime width: 15915 kHz
phonon width equals lifetime width (Debye model): 37.6 K
T=10 K: S(T) = 0.7373, line weight without K, exp(-S) = 0.4784
T=40 K: S(T) = 0.7663, line weight without K, exp(-S) = 0.4647
NEGLECTED EFFECTS
K*chi -0.106: Debye-model screening multiplies width by 1.250, shift by 1.118
transverse zone-edge energy used: 18 meV
T=5 K, bent branch: width x 1.072, shift x 1.012
T=10 K, bent branch: width x 1.425, shift x 1.050
shear speed 4.7 km/s: width x 3.60, shift x 1.90
thermal expansion, Grueneisen 0.5: size of shift at 10 K (about twice the silicon value) 1178 kHz
neighbour level 20 meV above, mixing 0.316 eV
T=10 K: width from jumps to it (Debye spectrum, maybe ten times too large) 0.02 kHz
T=20 K: width from jumps to it (Debye spectrum, maybe ten times too large) 2.2e+03 kHz
done: every assertion held
```
